# Why perpendicular ferromagnetic resonance can still show inhomogeneous broadening

A 1.2 nm magnetic film, magnetized along its normal and driven at 20 GHz, has a calculated resonance linewidth of 16.8 mT. Gilbert damping accounts for 6.8 mT, and the uniform precession has no other spin wave at its frequency into which it could scatter. The film's one imperfection is a 0.3% variation of its interface anisotropy over 20 µm. If the same pattern of variation is compressed laterally to a scale of 20 nm, the width falls to about 7 mT, close to the Gilbert value.

The belief at issue is that perpendicular resonance removes the extrinsic linewidth, so that what remains measures damping. It rests on a sound argument. Two-magnon scattering transfers energy from the uniform mode to a spin wave of equal frequency and nonzero wave vector, with a defect supplying the momentum. Normal magnetization removes the final states. The error lies in taking one extrinsic mechanism for all of them: a film whose regions resonate at different fields has a broad line without any scattering.

## The uniform line

Let \(z\) be the film normal, \(\mathbf m\) the unit magnetization, \(B\) the applied field and \(\gamma>0\). The Landau-Lifshitz-Gilbert equation is

\[
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m}.
\]

Along the normal, the demagnetizing field is \(-\mu_0M_s\) and the anisotropy field is \(B_K=2K_s/(M_sd)\), for interface anisotropy \(K_s\) and thickness \(d\). The static effective field is therefore \(B_z=B+B_p\), with \(B_p=B_K-\mu_0M_s\). For small \(m_x,m_y\) and a weak transverse drive \(b_x,b_y\),

\[
\dot m_x=-\gamma(B_zm_y-b_y)-\alpha\dot m_y,\qquad
\dot m_y=-\gamma(b_x-B_zm_x)+\alpha\dot m_x .
\]

Adding \(i\) times the second equation to the first, with \(m=m_x+im_y\) and \(b=b_x+ib_y\), gives

\[
\dot m=i\gamma B_zm-i\gamma b+i\alpha\dot m .
\]

For time dependence \(e^{i\omega t}\), division by \(i\gamma\) and the definition \(\Omega=\omega/\gamma\) yield

\[
(B+B_p-\Omega+i\alpha\Omega)\,m=b .
\]

The absorption is proportional to \(-\mathrm{Im}(m/b)\), a Lorentzian in \(B\) centred at \(B_0=\Omega-B_p\) with half width \(\Gamma=\alpha\Omega\). All widths below, unless called half widths, are full widths at half maximum in swept field at fixed frequency. The Gilbert width is \(2\alpha\Omega\).

The example takes \(M_s=1.2\) MA/m, \(K_s=1.3\) mJ/m², \(\alpha=0.005\) and \(g=2.1\). Then \(B_K=1.806\) T, \(\mu_0M_s=1.508\) T and \(B_p=0.298\) T. At 20 GHz, \(\Omega=0.6805\) T, so \(B_0=0.383\) T and \(2\alpha\Omega=2(0.005)(680.5\ \text{mT})=6.8\) mT.

## Why two-magnon decay disappears

A spin wave of wave number \(k\) feels an exchange field \(-Dk^2\mathbf m\) in its transverse components, with \(D=2A/M_s\). It also feels a dipolar field. Take the magnetization uniform through the thickness, which requires \(kd\ll1\). The component along \(\mathbf k\) creates magnetic charge, and solving \(\nabla^2\phi=\nabla\cdot\mathbf M\) with \(\mathbf H=-\nabla\phi\) gives

\[
H_k(z)=-\frac{kM_k}{2}\int_0^d e^{-k|z-z'|}dz' .
\]

Its average over the thickness is \(-N M_k\), where

\[
N(k)=\frac{k}{2d}\int_0^d\!\!\int_0^d e^{-k|z-z'|}dz\,dz'
=1-\frac{1-e^{-kd}}{kd}\simeq\frac{kd}{2}.
\]

A component in the plane but perpendicular to \(\mathbf k\) creates no charge. The three demagnetizing factors sum to one, so the factor along the normal is \(1-N\). Cross terms between normal and in-plane components are odd about the midplane and average to zero.

For normal magnetization put \(\mathbf k\) along \(x\) and write \(p=B+B_p+Dk^2\). Without damping or drive,

\[
\dot m_x=-\gamma p\,m_y,\qquad \dot m_y=\gamma(p+\mu_0M_sN)m_x .
\]

Differentiating the first and inserting the second gives

\[
\Omega_k^2=p\,(p+\mu_0M_sN).
\]

Both factors are positive and rise with \(k\), so the uniform mode is the bottom of the band. The golden-rule decay rate is proportional to \(\sum_{k\ne0}|V_{0k}|^2\delta(\Omega_k-\Omega_0)\), where \(V_{0k}\) is the matrix element of the disorder. The sum is empty, whatever the matrix elements are.

In-plane magnetization is different. Let \(\varphi\) be the angle between \(\mathbf k\) and \(\mathbf M\). The static field along \(\mathbf M\) is \(B\); the in-plane transverse component adds the dipolar factor \(N\sin^2\varphi\), and the normal component adds \(\mu_0M_s(1-N)-B_K\). Hence

\[
\Omega_k^2=(B+Dk^2+\mu_0M_sN\sin^2\varphi)(B-B_p+Dk^2-\mu_0M_sN).
\]

To first order in \(N\) and \(Dk^2\), the change from \(k=0\) is

\[
\delta(\Omega^2)=Dk^2(2B-B_p)-\mu_0M_sN\,[B-\sin^2\varphi\,(B-B_p)].
\]

At small \(k\) the second term wins, being linear in \(k\). Its bracket is positive at every angle when \(B_p>0\) and \(B>B_p\), so the frequency first falls. Exchange later raises it back to its starting value at

\[
k_{\rm deg}\simeq\frac{\mu_0M_sd\,[B-\sin^2\varphi(B-B_p)]}{2D(2B-B_p)} .
\]

At 20 GHz the in-plane resonance field is 0.845 T, and \(A=15\) pJ/m gives \(D=25\) T nm². For \(\varphi=0\) the formula gives \(1.508(1.2)(0.845)/[50(1.393)]\approx0.022\) nm⁻¹, or 22 rad/µm. The full dispersion gives 21.9 rad/µm, and 7.9 rad/µm for \(\varphi=90^\circ\).

## What a varying anisotropy does

Now let the anisotropy field be \(B_K+h(\mathbf r)\), where \(h\) has zero mean, standard deviation \(\sigma\) and correlation length \(\xi\). All other parameters stay uniform. Here \(\sigma=0.003(1806\ \text{mT})=5.42\) mT.

The dipolar field involves \(\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf m)\). If \(\theta_k\) is the direction of \(\mathbf k\) in the plane, this vector has the complex form

\[
e^{i\theta_k}\,\frac{m e^{-i\theta_k}+m^*e^{i\theta_k}}{2}
=\frac{m+e^{2i\theta_k}m^*}{2}.
\]

The \(m^*\) term drives the opposite sense of rotation, which is far from resonance, and is dropped. What remains is

\[
[B-B_0+h(\mathbf r)+C+i\alpha\Omega]\,m=b,
\]

where \(C\) multiplies a plane wave by \(C_k=Dk^2+\mu_0M_sN/2\). For one map with \(\xi=100\) nm, the full elliptical equation gives a width of 10.72 mT and this circular form 10.70 mT.

The operator \(h+C\) is real and symmetric. Let its eigenvalues be \(\lambda_j\), and let \(w_j\) be the squared overlap of mode \(j\) with the normalized uniform state \(u\). Expanding the response in these modes gives the absorption

\[
I(B)\propto\sum_j w_j\frac{\Gamma}{(B-B_0+\lambda_j)^2+\Gamma^2}.
\]

Every mode has the Gilbert half width. The extra broadening comes from the spread of the \(\lambda_j\), not from a faster decay of each mode.

Because \(Cu=0\), the first moment is \(\sum_jw_j\lambda_j=\langle u|h|u\rangle=0\), and the second is

\[
\sum_jw_j\lambda_j^2=\lVert(h+C)u\rVert^2=\lVert hu\rVert^2=\sigma^2 .
\]

The coupling thus leaves the root-mean-square spread unchanged, whatever \(\xi\) is. It does change the width at half maximum, because the same variance can come from many modes near the centre or from small weights far away.

**Slow variation.** If \(C\) is negligible at \(k\sim1/\xi\), each region responds by itself and resonates at

\[
B_{\rm res}(\mathbf r)=\Omega-B_p-h(\mathbf r).
\]

The spread of resonance fields equals that of \(h\) and does not depend on frequency. For Gaussian \(h\) its width is \(2\sqrt{2\ln2}\,\sigma=12.8\) mT. Convolved with the 6.8 mT Lorentzian, it makes a Voigt line 16.8 mT wide.

**Fast variation.** Let \(h_k\) be the Fourier amplitudes of \(h\). First-order perturbation theory gives a spin wave the weight \(w_k\simeq|h_k|^2/C_k^2\), provided that these weights sum to much less than one. Since \(\sum_k|h_k|^2=\sigma^2\), waves with \(k\sim1/\xi\) contribute a side weight of order \((\sigma/C_{1/\xi})^2\). For \(\xi=20\) nm this is \((5.42/84.7)^2\approx0.4\%\). Waves with \(k<1/\xi\) have a smaller \(C_k\) and raise the sum well above this figure. Because \(C_k\propto k\) at small \(k\), the sum in two dimensions grows logarithmically with the size of the film, until the added waves are no longer resolved from the uniform mode, at \(C_k\approx\Gamma\). By then it is a few percent. In the periodic map below, nearly all the absorption still belongs to one mode of Gilbert width.

Stretching one periodic map, 14 correlation lengths across, shows the passage between the limits:

| \(\xi\) (nm) | \(C_{1/\xi}\) (mT) | width (mT) |
|---:|---:|---:|
| 20 | 84.7 | 6.80 |
| 60 | 14.4 | 7.93 |
| 200 | 2.88 | 15.98 |
| 600 | 0.82 | 16.94 |
| 20000 | 0.02 | 16.79 |

The root-mean-square spread of the mode weights is 5.417 mT in every row. The width changes most between 60 and 200 nm, where the coupling passes through \(\sigma\). The value at 600 nm lies slightly above the local limit; it belongs to one map, and no general overshoot should be inferred from it. In 50 µm boxes the width at this \(\xi\) lies about 0.1 mT below the local limit.

The periodic maps omit wavelengths longer than the box, and these are the least well averaged. Their effect can be estimated. Fluctuations with \(C_k<\Gamma\) are not resolved from the uniform mode and act as slow disorder. Setting \(25k^2+0.452k=0.0034\), with \(k\) in nm⁻¹ and the terms in tesla, gives a limit \(k_c\approx0.0057\) nm⁻¹. For the correlation function \(\sigma^2e^{-r^2/(2\xi^2)}\), which defines \(\xi\) here, the variance per unit \(k\) in two dimensions is \(\sigma^2\xi^2k\,e^{-k^2\xi^2/2}\). Integrating from zero to \(k_c\) gives the variance of the slow part,

\[
s^2=\sigma^2\left(1-e^{-k_c^2\xi^2/2}\right).
\]

A narrow spread \(s\) changes a Lorentzian \(L\) of unit height to \(L+s^2L''/2\). At the centre \(L''=-2/\Gamma^2\), so the height becomes \(1-s^2/\Gamma^2\). At \(x=\Gamma\), \(L''=1/(2\Gamma^2)\), so the value becomes \(\tfrac12+s^2/(4\Gamma^2)\). This exceeds half the new height by \(3s^2/(4\Gamma^2)\). Dividing by the slope magnitude \(1/(2\Gamma)\) moves each half-maximum point outward by \(3s^2/(2\Gamma)\), so that

\[
\text{width}\simeq2\Gamma+\frac{3s^2}{\Gamma}\qquad(s\ll\Gamma).
\]

For \(\xi=20\) nm, \(s\approx0.44\) mT and the omitted broadening is about 0.2 mT. Averaging in an extended film is therefore strong at this scale but not complete. The omission grows quickly with \(\xi\): at 60 nm it exceeds 1 mT, so the tabulated 7.93 mT is too low for an extended film; a 10 µm box gives about 9.2 mT.

## The same disorder in two geometries

The Gilbert width is also \(2\alpha\Omega\) for in-plane magnetization. With \(a=B\) and \(c=B-B_p\), damping changes the resonance condition to \((a+i\alpha\Omega)(c+i\alpha\Omega)=\Omega^2\). To first order in \(\alpha\), this gives a half width \(\alpha(a+c)/2\) in \(\Omega\). The slope of \(\Omega=\sqrt{ac}\) is \(d\Omega/dB=(a+c)/(2\Omega)\), and the quotient is \(\alpha\Omega\) in field.

At fixed frequency, damping and disorder, two maps with \(\xi=40\) nm give a mean excess over this width of 0.07 mT for normal magnetization and 3.3 mT for in-plane magnetization. Removing the \(k\)-dependent dipolar term from the in-plane calculation lowers its excess to 0.33 mT. That term bends the band down and brings spin waves close to the uniform mode, so the control identifies it as the main cause of the in-plane excess in these maps.

Two qualifications apply. The in-plane band minimum is 3.1 mT deep, while the damping half width in \(\Omega\) is \(0.005(1393\ \text{mT})/2\approx3.5\) mT, so the degeneracy is smeared and a sharp golden-rule rate would be a poor description. Also, the long-wave estimate gives \(s\approx0.87\) mT at this \(\xi\), for which the formula above adds about 0.7 mT to the normal-magnetization width in an extended film. The sharp cutoff at \(k_c\) makes this a rough figure, and the true addition can be nearer 1 mT. All three excesses quoted above belong to the finite maps, whose 480 nm boxes hold few waves near the degenerate ones. The in-plane excess varies appreciably from map to map, from about 1.3 to 3 mT among other boxes of this size. In 6 µm boxes the excesses are about 1.0 mT for normal magnetization, 2.4 mT in plane and 1.0 mT for the control. The contrast between the two geometries is thus much weaker in an extended film, and the dipolar term accounts for a little over half of the in-plane excess.

## What happens to the extracted damping

Since the slow spread does not depend on frequency, it is tempting to fit the width by a constant plus \(2\alpha\Omega\). This is correct for a Lorentzian spread. The Fourier transforms of two Lorentzians with half widths \(a_1\) and \(a_2\) are proportional to \(e^{-a_1|t|}\) and \(e^{-a_2|t|}\); their product is \(e^{-(a_1+a_2)|t|}\), so the widths add.

For a Gaussian spread they do not. In the limit \(\Gamma\gg\sigma\), the expansion above with \(s=\sigma\) gives

\[
\frac{d(\text{width})}{d(2\Gamma)}\simeq1-\frac{3\sigma^2}{2\Gamma^2}<1 .
\]

The slope approaches the Gilbert value from below. In the example \(\Gamma\) is not large against \(\sigma\), and the deficit is substantial. From 15 to 20 GHz the Gilbert width grows by 1.70 mT but the Voigt width by 1.08 mT, from 15.70 to 16.78 mT. A straight line through the Voigt widths from 15 to 45 GHz yields \(\alpha=0.0035\), which is 30% below the true 0.005, and an intercept of 12.0 mT. For slow variation, normal magnetization has not made the slope a faithful measure of damping. The deficit depends on the length scale. In boxes several micrometres wide or more, the same fit gives \(\alpha\approx0.0038\) at \(\xi=200\) nm and 0.0047 at 100 nm. For \(\xi\) from 20 to 60 nm it lies within 2% of the true value, slightly above it, although an intercept remains.

The line shape holds the missing information. A Voigt fit to the calculated 20 GHz line with \(\xi=20\) µm returns \(\alpha=0.0050\). This remedy requires slow variation with a nearly Gaussian distribution.

## Relation to real films

The parameters are rough values in the regime of CoFeB/MgO free layers for magnetic memory; the 0.3% spread is an assumption, and real spreads depend on growth and annealing. The model also assumes that anisotropy alone varies, which need not hold. Differentiating \(B_p=2K_s/(M_sd)-\mu_0M_s\) at fixed \(K_s\) and \(d\) gives \(\delta B_p=-(B_K+\mu_0M_s)\,\delta M_s/M_s\). A slow 0.3% variation of \(M_s\) would then give \(\sigma=9.9\) mT instead of 5.4 mT. Smaller corrections come from a 1° field tilt, which shifts the resonance by 0.05 mT and leaves the spread essentially unchanged, and from the first thickness mode, whose exchange field \(D(\pi/d)^2\) of 171 T puts it out of reach. Patterned elements also have edges and nonuniform demagnetizing fields, which this film model leaves out.

For a normally magnetized film, then, the absence of degenerate spin waves excludes golden-rule two-magnon decay. It does not show that the film is uniform. In this model the remaining inhomogeneous width depends mainly on \(\sigma\) and on how \(\sigma\) compares with the exchange and dipolar coupling at the length scale of the variation.

## Table of computed values

```
Ms = 1.20 MA/m, thickness = 1.20 nm, g = 2.1
interface anisotropy = 1.30 mJ/m^2, spread = 0.30 %
exchange constant = 15.0 pJ/m, alpha = 0.005
gamma/(2 pi) = 29.392 GHz/T, frequency = 20.0 GHz
mu0 Ms = 1.5080 T, anisotropy field = 1.8056 T
net perpendicular field b_perp = 0.2976 T
exchange stiffness 2A/Ms = 25.00 T nm^2
omega/gamma = 0.6805 T
resonance field: normal 0.3829 T, in plane 0.8453 T
sigma of anisotropy field = 5.417 mT
Gaussian width of that spread = 12.76 mT
Gilbert width = 6.805 mT
Voigt width (local picture) = 16.777 mT
degenerate wave number, normal magnetization: none on the scanned band
degenerate k in plane, k along M = 21.89 rad/um
degenerate k in plane, k across M = 7.88 rad/um
depth of in-plane band minimum = 3.081 mT
xi (nm) | coupling at 1/xi (mT) | width (mT) | rms of mode weights (mT)
      20 |    84.674 |   6.804 |  5.417
      60 |    14.434 |   7.925 |  5.417
     200 |     2.882 |  15.977 |  5.417
     600 |     0.823 |  16.936 |  5.417
    2000 |     0.232 |  16.844 |  5.417
   20000 |     0.023 |  16.792 |  5.417
larger box, xi = 20 nm: width = 6.808 mT
xi = 100 nm map: full equation 10.720 mT, circular 10.704 mT
largest line-shape difference there = 0.00126 of the peak
xi = 40 nm maps, mean of 2; excess over the Gilbert width:
  normal magnetization = 0.065 mT
  in-plane magnetization = 3.275 mT
  in plane, k-dependent dipolar term off = 0.330 mT
frequency (GHz) | Gilbert width (mT) | Voigt width (mT)
    15 |   5.103 |  15.699
    20 |   6.805 |  16.777
    25 |   8.506 |  17.900
    30 |  10.207 |  19.066
    35 |  11.908 |  20.273
    40 |  13.609 |  21.517
    45 |  15.310 |  22.797
straight-line fit: alpha = 0.00348, intercept = 12.045 mT
Voigt shape fit at 20 GHz, xi = 20 um: alpha = 0.00499
1 degree field tilt: resonance shift = 0.0542 mT
1 degree field tilt: spread factor = 1.00003
same relative spread in Ms instead: sigma = 9.941 mT
first thickness mode lies higher by 171.3 T
thermal magnon depletion of Ms at 300 K = 5.26 %
```
